The thermal factor x/sin x in Fowler-Nordheim oxide current

**The situation**

During plasma processing, a metal gate on a thin oxide collects ions and electrons from the plasma. If the two currents do not balance locally, the gate charges until the oxide itself carries the difference. Take the case of excess electrons: the gate becomes negative and electrons tunnel from it into the oxide, where they can create and fill traps. The zero-temperature Fowler-Nordheim formula gives this current for a cold gate. A wafer in a hot resist-stripping step may be near 500 K. How much larger is the current then, at the same oxide field?

Energies are measured from the Fermi level of the emitter, k is Boltzmann's constant, T the emitter temperature and q > 0 the elementary charge. J and the oxide field F are magnitudes. Return current from the collector is neglected; in the example its Fermi level lies 8 eV lower.

**Counting the electrons**

Let z point into the oxide, and let k_t be the wavevector along the interface, conserved in tunnelling. With m the electron mass in the oxide and V(z) the barrier energy, an electron of total energy E has a decay constant κ given by

ħ²κ²/2m = V(z) − W,  W = E − ħ²k_t²/2m.

The transmission D is therefore taken to depend on W alone. This neglects a weaker dependence on the emitter's own wavevector.

With two spin states, the current density is

J = [2q/(2π)³] ∫ d²k_t ∫ dk_z v_z f(E) D(W),  f(E) = 1/(1 + e^{E/kT}).

At fixed k_t, v_z = (1/ħ)∂E/∂k_z, so v_z dk_z = dE/ħ and the emitter mass drops out. At fixed E, dW = −ħ²k_t dk_t/m, so the area element 2πk_t dk_t becomes (2πm/ħ²)|dW|. W runs from E, at k_t = 0, downwards. If the emitter band is deep, the lower limit may be set to −∞, because deep electrons hardly tunnel. Then

J = A ∫ dE f(E) ∫_{−∞}^{E} dW D(W),

A = [2q/(8π³)](1/ħ)(2πm/ħ²) = qm/(2π²ħ³) = 4πmq/h³.

**Simplest case: a cold emitter**

Suppose that ln D is linear in W over the energies that carry current:

D(W) = D_F e^{cW},  c = d ln D/dW at W = 0.

The inner integral is D_F e^{cE}/c. At T = 0, f is 1 below E = 0 and 0 above, so

J(0) = (A D_F/c) ∫_{−∞}^{0} e^{cE} dE = A D_F/c².

The emission comes from a layer about 1/c deep below the Fermi level. The cold result should survive while kT is much less than 1/c.

**Warming the emitter**

With the same D, and with u = E/kT and s = ckT,

J(T) = (A D_F/c) kT I(s),  I(s) = ∫_{−∞}^{∞} e^{su}/(1 + e^{u}) du.

For large positive u the integrand behaves as e^{−(1−s)u}, and for large negative u as e^{su}. The integral therefore exists only for 0 < s < 1.

To evaluate it, integrate e^{sz}/(1 + e^{z}), with z now a complex variable, anticlockwise around the rectangle with corners −L, L, L + 2πi and −L + 2πi. On the right side the integrand is at most e^{sL}/(e^{L} − 1), and on the left at most e^{−sL}/(1 − e^{−L}). Both vanish as L → ∞ when 0 < s < 1. On the top side the denominator is unchanged, the numerator gains e^{2πis}, and the direction is reversed. The sides add up to (1 − e^{2πis}) I.

The one enclosed pole is at z = iπ. There 1 + e^{z} ≈ −(z − iπ), so the residue is −e^{iπs}, and

(1 − e^{2πis}) I = −2πi e^{iπs}.

Dividing by e^{iπs} gives −2i sin(πs) I = −2πi, hence I = π/sin(πs). Therefore

J(T) = (A D_F/c) πkT/sin(πckT).

Division by J(0) = A D_F/c² gives

J(T)/J(0) = πckT/sin(πckT) = x/sin x,  x = πkT (d ln D/dW), 0 < x < π.

Field, barrier and mass are the same in both currents. The derivative is taken at the Fermi level. The result is exact for the exponential D and the infinitely deep band; for a real barrier it is an approximation.

**Limit of small x, by another road**

Let H(E) be the integral from −∞ to E of g(E') = ∫_{−∞}^{E'} D dW. Integration by parts turns ∫ f g dE into ∫ (−f′) H dE. The weight −f′ is even, narrow and of unit area, so expansion of H about E = 0 gives

J(T)/A ≈ H(0) + ½H″(0)⟨E²⟩,  H″(0) = g′(0) = D_F.

The mean square follows from one more integration by parts and a geometric series:

⟨E²⟩ = 4(kT)² ∫_0^∞ u/(1 + e^{u}) du = 4(kT)²(1 − 1/4 + 1/9 − …) = π²(kT)²/3.

The alternating sum is π²/12. Thus, for any smooth D at low temperature,

J(T) ≈ J(0) + A D_F π²(kT)²/6.

For the exponential D, division by A D_F/c² gives 1 + x²/6. This agrees with x/sin x, since sin x ≈ x(1 − x²/6).

**Limit of x near π**

Here sin x ≈ π − x, and the factor grows as π/(π − x). At high energy the occupation falls as e^{−E/kT} while the transmission grows as e^{cE}. At x = π, where ckT = 1, the two cancel and every higher energy contributes equally. The divergence belongs to the assumed exponential: a real D cannot exceed 1, so the true current stays finite.

**Which electrons carry the current?**

Exchanging the order of the energy integrals gives

J = A ∫ N(W) D(W) dW,  N(W) = ∫_W^∞ f dE = kT ln(1 + e^{−W/kT}).

Define M(c) = ∫ N e^{cW} dW. Since J(T) = A D_F M, the result above says M = a/[c sin(ac)] with a = πkT. Each derivative with respect to c brings down a factor W, so

⟨W⟩ = d ln M/dc = −1/c − a cot(ac) = −(1 + x cot x)/c.

As x → 0, x cot x → 1 and ⟨W⟩ → −2/c. One 1/c is the mean depth of the total energy; the other is the mean transverse energy, reckoned with the oxide mass as in the definition of W. Heating moves the mean upwards, through zero near x = 2.0.

**A definite barrier**

For a triangular barrier of height φ, V(z) = φ − qFz. The WKB approximation gives

ln D = −2 ∫ κ dz = −[2√(2m)/ħ] ∫_0^{(φ−W)/qF} √(φ − W − qFz) dz.

The integral is 2(φ − W)^{3/2}/(3qF), so

ln D = −G(1 − W/φ)^{3/2},  G = 4√(2m) φ^{3/2}/(3ħqF).

Differentiation at W = 0 gives

c = 3G/(2φ) = 2√(2mφ)/(ħqF).

A weaker field makes the barrier more selective in energy, and so makes the current more sensitive to temperature. With D_F = e^{−G} and 1/c² = ħ²q²F²/(8mφ), the cold current is

J(0) = (4πmq/h³)(ħ²q²F²/8mφ) e^{−G} = [q³F²/(8πhφ)] e^{−G}.

The last step uses ħ² = h²/4π²; m cancels in the prefactor.

**How much does the bend of ln D matter?**

The second derivative of ln D at W = 0 is −3G/(4φ²) = −c/(2φ). To first order in this curvature,

D ≈ D_F e^{cW}[1 − cW²/(4φ)].

The current is thus multiplied by 1 − c⟨W²⟩/(4φ), where ⟨W²⟩ is the second moment for the pure exponential:

⟨W²⟩ = (ln M)″ + ⟨W⟩²,  (ln M)″ = 1/c² + a²/sin²(ac).

Writing S = c²⟨W²⟩,

S = (1 + x cot x)² + 1 + x²/sin²x.

At T = 0, S = 4 + 1 + 1 = 6. Dividing the hot current by the cold one gives

J(T)/J(0) ≈ (x/sin x)[1 − (S − 6)/(4cφ)].

The general low-temperature law tests this. For small x, x cot x ≈ 1 − x²/3 and x²/sin²x ≈ 1 + x²/3, so S ≈ 6 − x² and the ratio is 1 + x²/6 + x²/(4cφ) to order x². On the other road, J(0) = (A D_F/c²)[1 − 6/(4cφ)]. Dividing the thermal term A D_F π²(kT)²/6 by it gives (x²/6)[1 + 3/(2cφ)], which is the same.

Curvature thus raises the ratio at small x. S returns to 6 near x = 2.0 and then grows quickly, so nearer π the correction is negative. The approximation needs S/(4cφ) much less than 1.

**An aluminium gate at 500 K**

Take φ = 3.2 eV, m = 0.42 free-electron masses, F = 10 MV/cm and an 8 nm SiO₂ film. The numerical output gives G = 25.34, hence

c = 1.5 × 25.34/3.2 eV = 11.88 eV⁻¹,

x = π × 0.04309 eV × 11.88 eV⁻¹ = 1.608,

x/sin x = 1.609.

The near equality of x and the factor is an accident of x lying close to π/2, where the sine is 1. The current rises from 4.76 × 10⁻⁴ to 7.65 × 10⁻⁴ A/cm². A direct sum over emitter states, with the free-electron mass in the metal and 0.42 of it in the oxide, also gives 7.65 × 10⁻⁴ A/cm²; this tests the prefactor and the absence of the emitter mass. The mean W moves from −0.168 to −0.079 eV.

For curvature, cφ = 38.0 and S = 0.88 + 1 + 2.59 = 4.47, so the correction is 1.53/152 = +1.0%. Integration over the full triangular WKB barrier gives a factor of 1.624, which is 0.9% above x/sin x. At the same field, the simple and full factors are 1.174 and 1.180 at 300 K, and 2.061 and 2.069 at 600 K.

Lowering the field at 500 K shows the failure. At 8 MV/cm, x = 2.01 and the two factors agree at 2.22, because S is close to 6. At 6 MV/cm, x = 2.68: the formula gives 6.02 and the full barrier 5.28. The first-order correction, −20%, overshoots the actual −12%, so the expansion is itself failing. The formula ends at 5.12 MV/cm, where x = π. At 5 MV/cm the full barrier still gives a finite factor, 20.9. The local slope of ln D is c√(1 − W/φ), which falls as W rises; here it drops below 1/kT at about W = 0.15 eV, and the Boltzmann factor wins beyond that.

**When the plasma fixes the current**

A charging gate may be forced to pass a given current. Heating then lowers the field. At fixed T both G and x vary as 1/F, and d ln(x/sin x)/d ln x = 1 − x cot x. Hence

d ln J/d ln F = 2 + G − (1 − x cot x) = 1 + G + x cot x.

To cancel the thermal factor, to first order,

ΔF/F ≈ −ln(x/sin x)/(1 + G + x cot x) = −0.476/26.3 = −0.018.

This is a drop of 0.181 MV/cm; solving with the full WKB current gives 0.182 MV/cm, or 0.145 V out of 8 V. A 60% change in current at fixed field is a 2% change in field at fixed current.

**Beside a real gate**

The barrier, mass and temperature are rough typical values for aluminium on SiO₂ in hot resist stripping; 10 MV/cm is high, close to breakdown. A gate of n-type silicon, whose conduction band is filled only to a small depth, would break the deep-band assumption. To illustrate a shallow band, though not to model silicon itself, cut off the exponential model at W = −0.2 eV, with one mass throughout. The cold current loses the share (1 + 0.2c)e^{−0.2c}, with c in eV⁻¹, and keeps 69%. The hot current, carried by higher energies, loses less, and the thermal factor rises from 1.61 to 1.89.

Other omissions affect the current and its thermal factor very differently. The image force, with a rough high-frequency permittivity of 2.15, lowers the barrier top by 0.82 eV and multiplies the cold WKB current by 11, yet at 10 MV/cm the factor moves only from 1.62 to 1.65; nearer x = π it moves more, from 5.28 to 5.60 at 6 MV/cm and from 20.9 to 23.9 at 5 MV/cm. Wave matching at the emitter, with its wavevector taken at k_t = 0, doubles the cold current and leaves the factor at 1.62. The absolute current above may therefore be too low by more than a factor of ten, while at 10 MV/cm these two omissions hardly move the ratio. The ratio does depend on the decay constant at the Fermi level, which fixes c. An oxide mass of 0.35 or 0.50 gives 1.49 or 1.80 in place of 1.62. The parabolic band is itself an assumption 3.2 eV inside the gap of SiO₂. Take instead the two-band form κ² = k_t² + (2m/ħ²)ξ(1 − ξ/E_g), with ξ = V(z) − E, E_g = 9 eV and the mass raised to 0.536 so that G is unchanged. The factor is then 1.49 at 10 MV/cm, 3.7 at 6 MV/cm and 10 at 5 MV/cm. Coherent reflection at the far electrode is more serious for the ratio: with a far electrode of the same metal and no scattering in the oxide, the factor ranges from 1.46 to 1.86 for thicknesses between 7 and 9 nm at fixed field. Scattering would weaken this interference.

Two other changes can imitate or cancel the effect in a measurement. First, the barrier height may itself depend on temperature. Since d ln J/dφ = −c − 1/φ at T = 0, and the full-barrier factor has ln 1.624 = 0.485, a drop of about 0.485/12.2 eV = 40 meV imitates the whole thermal factor. Second, electrons may be trapped. At fixed voltage, a negative sheet of charge σ at mid-oxide makes the field beyond it larger than the field before it by σ/ε, where ε is the static permittivity of the oxide. The average of the two fields is fixed, so the emitter field falls by σ/(2ε). A fall of 0.182 MV/cm needs σ = 0.125 µC/cm². The hot current of the full WKB barrier, 7.4 × 10⁻⁴ A/cm², would if steady inject about 740 µC/cm² in one second, so trapping about 1 electron in 6000 would cancel the thermal increase. If the true current is ten times larger, this share is about ten times smaller. These values refer to a cold current at T = 0. A reference current measured at 300 K already contains a thermal factor of 1.180, so the expected ratio between 500 K and 300 K is only 1.624/1.180 = 1.38 (1.30 with the two-band form above, 1.48 with a mass of 0.50), and smaller changes can hide it. A measured ratio should therefore be compared with the ratio of the two thermal factors. It tests them only if c, and hence the oxide mass and band shape, is known, and if barrier shifts, trapped charge and interference from the far electrode have little effect, or are measured separately and corrected for.

Calculated quantities

```
barrier height 3.20 eV; oxide mass 0.42 m0
emitter Fermi energy 11.7 eV; temperature 500 K
oxide field 10.0 MV/cm; thickness 8.0 nm
oxide voltage 8.00 V; tunnel exit at 3.20 nm
static permittivity 3.9; fast permittivity 2.15
thermal energy kT 0.04309 eV
log-transmission slope c 11.879 1/eV; 1/c 0.0842 eV
WKB exponent G 25.341; transmission exp(-G) 9.873e-12
x 1.6079; x/sin(x) 1.6090
temperature where x = pi 977 K
field where x = pi at 500 K: 5.12 MV/cm
J(0), linear-log formula 4.756e-04 A/cm2
J(T), linear-log formula 7.652e-04 A/cm2
J(T), sum over k-states 7.652e-04 A/cm2
J(0), full triangular WKB 4.582e-04 A/cm2
J(T), full triangular WKB 7.442e-04 A/cm2
thermal factor, full triangular WKB 1.6242
first-order curvature correction 1.00 %
mean W at 0 K -0.1684 eV; at 500 K -0.0792 eV
Temperature table: T (K), x, x/sin(x), full WKB factor
   300  0.9647  1.1738  1.1800
   400  1.2863  1.3402  1.3512
   500  1.6079  1.6090  1.6242
   600  1.9295  2.0606  2.0693
Field table at 500 K: F (MV/cm), x, x/sin(x), full WKB factor
  (nan: x is above pi, formula does not apply)
  12.0  1.3399  1.3764  1.3905
  10.0  1.6079  1.6090  1.6242
   8.0  2.0099  2.2205  2.2217
   6.0  2.6798  6.0152  5.2847
   5.0  3.2158  nan  20.9026
image-force barrier lowering 0.818 eV
image force: J(0) multiplied by 11.34
image force: slope 12.072 1/eV; thermal factor 1.6518
wave matching: J(0) multiplied by 1.966
wave matching: thermal factor 1.6182
coherent anode reflection, 8 nm: factor 1.6628
coherent anode, 7 to 9 nm: 1.460 to 1.854
fraction emitted over barrier top 9.5e-23
shallow band 0.2 eV: share of J(0) kept 0.686
shallow band: thermal factor 1.887
field drop at fixed current 0.1816 MV/cm
  its first-order estimate 0.1810 MV/cm
voltage drop at fixed current 0.145 V
barrier drop imitating the factor 40.0 meV
mid-oxide trapped charge cancelling it 0.1254 uC/cm2
charge injected in 1 s 744.2 uC/cm2
trapped share of that charge 1.68e-04
```
